# Why Hafnia-Zirconia Permittivity Can Rise Near a Polar-Nonpolar Boundary

**What symmetry allows**

Describe a uniform hafnia-zirconia film by two amplitudes. $P$ is the soft part of the polarization along the film normal. $Q$ measures the nonpolar, tetragonal-like order that competes with it. Reversing $P$ turns one polar variant into its equal-energy partner. Reversing $Q$ is taken to exchange two equivalent nonpolar variants. At zero field the energy density is therefore even in each amplitude, and up to fourth order the two can be coupled only through $P^2Q^2$.

The nonpolar phase has $P=0$ and $Q=Q_0\neq0$. Its resistance to being polarized is the curvature of the energy along $P$, to which only the $P^2$ and $P^2Q^2$ terms contribute. If the first has a negative coefficient $-a/2$, and the second is repulsive, the curvature has the form

$$
A=-a+(\text{positive coupling})\times Q_0^2 .
$$

It is a difference of two terms. Where they nearly cancel, a small field produces a large polarization. The question is why that cancellation should occur near a phase boundary, and when it does not.

**The model and its phases**

Let the quartic coefficient of $P$ be $b/4$. The unit of $Q$ is free, and is chosen to make its quartic coefficient $b/4$ too. The field-free energy density is then

$$
F=-\frac a2P^2+\frac b4P^4-\frac{ra}{2}Q^2+\frac b4Q^4+\frac{\kappa b}{2}P^2Q^2 ,
$$

with $a,b,r>0$. The number $r$ measures the preference for nonpolar order, which composition, strain, thickness and temperature can all shift. The number $\kappa$ measures how strongly the two orders exclude each other. I take $\kappa>1$ except where stated.

In a field $E$ the film minimizes $G=F-EP$. The remaining electronic and stiff-lattice response is a constant $\epsilon_b$, so that

$$
D=\epsilon_0\epsilon_bE+P,\qquad k=\epsilon_b+\frac{\chi}{\epsilon_0},\qquad \chi=\frac{dP}{dE}.
$$

The plates are ideal metals, so the applied voltage fixes $E$. This is a mean-field model, without domain walls or defects.

At $E=0$ the stationary states satisfy

$$
P(-a+bP^2+\kappa bQ^2)=0,\qquad Q(-ra+bQ^2+\kappa bP^2)=0 .
$$

The polar phase has $Q=0$ and $P^2=P_0^2=a/b$. Inserting this in $F$ gives the energy $-a^2/(2b)+a^2/(4b)=-a^2/(4b)$. The nonpolar phase has $P=0$ and $Q_0^2=ra/b$, with energy $-r^2a^2/(4b)$. The energies are equal at $r=1$: the polar phase is lower for $r<1$, the nonpolar phase for $r>1$.

The curvatures decide local stability. In the polar phase

$$
F_{PP}=-a+3bP_0^2=2a,\qquad F_{QQ}=-ra+\kappa bP_0^2=a(\kappa-r),
$$

and in the nonpolar phase

$$
F_{PP}=-a+\kappa bQ_0^2=a(\kappa r-1)\equiv A,\qquad F_{QQ}=-ra+3bQ_0^2=2ra .
$$

The mixed derivative $F_{PQ}=2\kappa bPQ$ vanishes in both. Both phases are thus local minima for $1/\kappa<r<\kappa$, a range that contains the boundary. The zero-bias permittivities are

$$
k_{\rm polar}=\epsilon_b+\frac{1}{2\epsilon_0a},\qquad
k_{\rm nonpolar}=\epsilon_b+\frac{1}{\epsilon_0a(\kappa r-1)} .
$$

**Why the boundary alone is not enough**

At $r=1$ the nonpolar curvature is $a(\kappa-1)$, which is finite. Equality of two energies says nothing by itself about the curvature of either well. The nonpolar phase beats the polar one at the boundary only if $\kappa-1<2$, that is, $\kappa<3$.

Nor does simple coexistence create a peak. If columns of the two phases stand side by side with fixed walls, and a fraction $f$ of the area is nonpolar, the capacitances add and

$$
k=fk_{\rm nonpolar}+(1-f)k_{\rm polar},
$$

which lies between the two values. Walls that move under the signal can add a response, but that is a different mechanism.

What the boundary supplies becomes visible at $\kappa=1$, $r=1$. The energy is then

$$
F=-\frac a2(P^2+Q^2)+\frac b4(P^2+Q^2)^2 ,
$$

a function of $P^2+Q^2$ alone. The minima form a ring in the $(P,Q)$ plane, and the nonpolar state can be turned into the polar state at no cost in energy. The boundary condition $r=1$ equalizes the energies at the ends of this path, and $\kappa$ near 1 keeps the path between them low. For $\kappa>1$, a very small curvature in the lowest-energy nonpolar phase needs both. When $\kappa$ is slightly above 1, the ring acquires shallow wells, and $A=a(\kappa-1)$ is the weak remaining stiffness against turning $Q$ into $P$.

The case $\kappa<1$ gives a different boundary. A state with both orders then exists for $\kappa<r<1/\kappa$. Solving the two brackets above gives

$$
P^2=\frac ab\,\frac{1-\kappa r}{1-\kappa^2},\qquad Q^2=\frac ab\,\frac{r-\kappa}{1-\kappa^2}.
$$

As $r$ rises to $1/\kappa$, $P$ vanishes continuously. Beyond that point the nonpolar curvature $a(\kappa r-1)$ starts from zero, so $k$ diverges in mean field. For $\kappa>1$ the first-order transition at $r=1$ intervenes before this softening is complete.

**How the coupling acts under bias**

With a bias applied, equilibrium requires $F_P=E$ and $F_Q=0$. A small change of field gives

$$
F_{PP}\,dP+F_{PQ}\,dQ=dE,\qquad F_{PQ}\,dP+F_{QQ}\,dQ=0 .
$$

The second equation gives $dQ=-(F_{PQ}/F_{QQ})\,dP$, and the first becomes

$$
\frac1\chi=F_{PP}-\frac{F_{PQ}^2}{F_{QQ}} .
$$

A stable state has $F_{QQ}>0$, so letting $Q$ adjust cannot stiffen the film. At zero bias $F_{PQ}=0$ and this adjustment contributes nothing: the enhancement there comes entirely from the small $A$.

On the biased nonpolar branch, $F_Q=0$ with $Q\neq0$ gives $Q^2=ra/b-\kappa P^2$. Substitution in $F_P=E$ yields

$$
\begin{aligned}
E&=-aP+bP^3+\kappa bP\left(\frac{ra}{b}-\kappa P^2\right)\\
&=a(\kappa r-1)P-b(\kappa^2-1)P^3\\
&\equiv AP-BP^3,\qquad B=b(\kappa^2-1).
\end{aligned}
$$

Differentiation gives $1/\chi=A-3BP^2$. The curve flattens as the film is biased, because growing $P$ suppresses $Q$, and a smaller $Q$ opposes $P$ less.

To see what the motion of $Q$ adds during the small signal, hold $Q$ at its biased value while that signal is applied. The stiffness is then

$$
F_{PP}=-a+3bP^2+\kappa bQ^2=A+(3-\kappa^2)bP^2 .
$$

For $\kappa^2<3$ this grows with bias, so $k$ would fall. The difference between the two results is the relaxation term. Since $F_Q=0$ makes $F_{QQ}=2bQ^2$, that term is $(2\kappa bPQ)^2/(2bQ^2)=2\kappa^2bP^2$, as required.

**Why high permittivity and easy switching go together**

Integrating $E(P)$ gives the energy with $Q$ relaxed,

$$
W(P)=W(0)+\frac A2P^2-\frac B4P^4 .
$$

For $1<r<\kappa$ its maximum lies on this branch, at $P^2=A/B$. The barrier seen from the nonpolar state is

$$
\Delta W=\frac{A^2}{2B}-\frac{A^2}{4B}=\frac{A^2}{4B}.
$$

At the boundary this equals $(a^2/4b)(\kappa-1)/(\kappa+1)$, which vanishes with the curvature as $\kappa\to1$.

For $r<\kappa$, a uniform nonpolar film loses stability when $A-3BP^2=0$, at $P_s=\sqrt{A/(3B)}$. The corresponding field is

$$
E_s=P_s(A-BP_s^2)=\frac23A\sqrt{\frac{A}{3B}} .
$$

If $r$ changes while $a$, $b$, $\kappa$ and $\epsilon_b$ stay fixed, then $B$ is fixed and $A\propto(k-\epsilon_b)^{-1}$. Hence

$$
E_s\propto(k-\epsilon_b)^{-3/2}.
$$

A field-accessible transition does not cause the high zero-bias permittivity. A low $E_s$ and a high $k$ both follow from a small $A$. The equal-energy field derived next is different: it depends on $r^2-1$ and is small near the boundary for any $\kappa>1$, even where the nonpolar $k$ is low.

The phases exchange lowest energy at a smaller field $E_t$. Near $r=1$ this field is small. To first order in it, the polar energy falls by $P_0E$ and the nonpolar energy does not change. Equating the two,

$$
-\frac{a^2}{4b}-P_0E_t\simeq-\frac{r^2a^2}{4b}
\quad\Rightarrow\quad
E_t\simeq\frac{aP_0}{4}(r^2-1),
$$

where $a^2/b=aP_0^2$ was used. The polarization jump at $E_t$ is a change of phase. Dividing it by a field does not give a small-signal permittivity.

**A film in numbers**

Take $P_0=20\ \mu\mathrm{C/cm^2}$ and a polar-phase $k$ of 30, rough values typical of hafnia-zirconia, and assume $\epsilon_b=20$. The soft polarization then supplies 10 units of the polar permittivity, so

$$
a=\frac{1}{2\epsilon_0(30-20)}=5.65\times10^{9}\ \mathrm{m/F},
$$

and $aP_0=11.29$ MV/cm. Choose $\kappa=1.6$ and $r=1.1$. These are model choices; no zirconium fraction is assigned to $r$.

The reduced curvature is $\kappa r-1=0.76$. The polar phase has 2 in its place, so the nonpolar phase has

$$
k=20+10\times\frac{2}{0.76}=46.3 .
$$

The barrier is 4.4 meV per formula unit, taking roughly 0.034 nm³ as the volume of one formula unit. The near-boundary formula gives $E_t\simeq11.29\times0.21/4=0.593$ MV/cm, about 2% below the 0.607 MV/cm found by equating the full energies. The uniform stability limit is $E_s=2.31$ MV/cm.

With $\kappa=1.6$ fixed, moving away from the boundary lowers $k$ and raises $E_s$:

| $r$ | nonpolar $k$ | $E_s$ (MV/cm) |
|---|---:|---:|
| 1.0 | 53.3 | 1.62 |
| 1.1 | 46.3 | 2.31 |
| 1.3 | 38.5 | 3.91 |
| 1.5 | 34.3 | 5.77 |

For $r<1$ the lowest-energy phase is polar, with $k=30$. For this $\kappa$ the peak is therefore one-sided: $k$ jumps at the boundary and then decays into the nonpolar region. Against a rough breakdown field of 4 MV/cm, the stability limit is reachable up to $r=1.31$, where $k$ is 38.2.

The choice of $\kappa$ matters as much. At $r=1$ the nonpolar $k$ is 86.7 for $\kappa=1.3$, 40.0 for $\kappa=2$, and 30.0 for $\kappa=3$, where the advantage over the polar phase is gone. The model explains how a large value can arise; it does not predict its size without independent knowledge of $\kappa$.

Under bias, the motion of $Q$ during the small signal makes a visible difference, here at $r=1.1$:

| $E$ (MV/cm) | $k$, $Q$ free | $k$, $Q$ frozen |
|---|---:|---:|
| 0 | 46.3 | 46.3 |
| 1.0 | 48.9 | 46.1 |
| 2.0 | 69.7 | 45.2 |
| 2.2 | 100.1 | 44.8 |

These values were tested by applying small field changes to numerically located equilibria; they agree with the two stiffness formulas within 0.1%. The steep rise is the approach to $E_s$. Writing $P=P_s-\delta$ gives $E_s-E\simeq3BP_s\delta^2$ and $1/\chi\simeq6BP_s\delta$, hence

$$
\frac1\chi\simeq\sqrt{12BP_s(E_s-E)} .
$$

Above $E_t$ the nonpolar state is only metastable. The largest entries therefore require a film that has not yet nucleated the polar phase. At $E_t$ itself $k$ is just 47.2.

**What remains after the field is removed**

Because $r=1.1$ is below $\kappa=1.6$, the polar phase remains a local minimum at zero field. The model was tested with overdamped motion. After a long pulse of $0.97E_s$ the film returned to $P=0$; after one of $1.03E_s$ it stayed at $P=P_0$. The second film has $k=30$ instead of 46.3, although the nonpolar phase is lower in energy. Nucleation could restore it, but uniform motion cannot.

An antiferroelectric-like double loop requires a spontaneous return to the nonpolar phase. Between ideal metal plates, uniform motion can supply it only for $r>\kappa$, where the curvature of the polar phase along $Q$, $a(\kappa-r)$, is negative. For $\kappa=1.6$ that lies beyond $r=1.31$, so uniform switching would already exceed the assumed breakdown field. In this example a reversible loop below breakdown would have to involve nonuniform switching.

**Beside real films and gate stacks**

Permittivities of roughly 40 to 50 are reported for hafnia-zirconia films near the boundary, so the example lies in a realistic range, but its parameters are effective ones. Real polar hafnia retains the tetragonal-like distortion, whereas the model's polar phase has $Q=0$, so $Q$ is an effective coordinate and not that lattice mode; more than two modes take part in the real transition. Real switching is also not uniform. In the model, a reversed field destabilizes the polar phase toward $Q$ when $P^2=rP_0^2/\kappa$, at

$$
|E|=aP_0\sqrt{\frac r\kappa}\left(1-\frac r\kappa\right)\approx2.9\ \mathrm{MV/cm},
$$

whereas measured coercive fields are roughly 1 MV/cm. Nucleation at walls and defects is a plausible reason for the gap, so $E_s$ should not be read as the switching field of a device.

Grain orientation can lower the permittivity considerably. If each grain has one soft axis, the axes are random, and all grains feel the same field, the soft response is multiplied by the average of $\cos^2\theta$, which is $1/3$. The example then drops from 46.3 to 28.8. The same average takes the aligned polar value from 30 to $20+10/3=23.3$, so an advantage remains, but a smaller one. A tetragonal grain has two equivalent in-plane axes; if both are soft the factor is $2/3$ and the nonpolar value is 37.5. The inputs $P_0$ and polar $k=30$ are themselves film values, so these reductions show the size of the effect rather than a correction to apply. A random film with a measured $k$ near 46 would need a flatter well than the one assumed here, more than one soft axis per grain, or another contribution such as wall motion.

Thermal motion matters little in this example if the coherently moving region is 1.5 nm or larger. A Boltzmann average at 300 K over the nonpolar well gives $k=47.0$ if a cube of 2.0 nm edge moves coherently, and 48.0 for 1.5 nm. Smaller regions behave differently: for 1.2 nm the barrier is only about $9k_BT$, and $k$ is 50.5 within the well but about 67 once hops into the polar wells are allowed. The coherent size is an assumption, and the temperature dependence of $r$ is not included.

In a gate stack the oxide interlayer sets a further limit. Put 0.6 nm of SiO₂, with $k=3.9$, in series with a 6 nm film. The film's equivalent oxide thickness is $6\times3.9/46.3=0.505$ nm, against 0.780 nm for the polar phase. With the interlayer the totals are 1.105 and 1.380 nm: a 35% reduction in the film becomes 20% in the stack. The polar total assumes that charge at the interface compensates the film's polarization. Without such charge, the depolarizing field at zero voltage would lower $P^2$ to $0.66P_0^2$, just below the value $rP_0^2/\kappa=0.69P_0^2$ at which the polar phase gives way to $Q$. This uniform polar film would then turn nonpolar, but with 0.5 nm of oxide it would stay polar.

The interlayer also has to carry the same displacement $D$. At $E_s$ the film has $P_s=8.06\ \mu\mathrm{C/cm^2}$, and the oxide field would be

$$
E_{\rm ox}=\frac{\epsilon_0\epsilon_bE_s+P_s}{3.9\,\epsilon_0}=35.2\ \mathrm{MV/cm},
$$

far above a rough oxide limit of 10 MV/cm. The series oxide also resists the growth of $P$, so in the stack the film would lose stability only at a still larger $P$. The 10 MV/cm limit is reached when the film field is only 0.83 MV/cm, where the nonpolar $k$ is 48.0. That exceeds the plate value of $E_t$, but without compensating charge the two phases of the stack reach equal energy only at a film field near 1.9 MV/cm, where the oxide field is already about 24 MV/cm. Thus a transition that is accessible between metal plates need not be accessible in a gate stack, unless trapped or leaked charge compensates the polarization. The zero-bias enhancement does not depend on completing the transition. For a gate dielectric, the model favours a film on the nonpolar side of the boundary, with weak exclusion between the two orders. How close to the boundary it can sit depends on the working field: $E_t$ falls to zero at $r=1$, and if compensating charge allows the polar phase to nucleate, the film field has to stay below $E_t$. Most of the computed values are listed in the numerical output below.

## Table of computed values

```
Inputs: P0 = 20 uC/cm2, polar k = 30, eps_b = 20
Inputs: kappa = 1.6, r = 1.1, rough cell volume = 0.034 nm3
a = 5.647e+09 m/F, b = 1.412e+11 m^5/(F C^2)
a*P0 = 11.29 MV/cm
polar well depth a^2/(4b) = 11.98 meV per formula unit
reduced curvature kappa*r-1 = 0.760
A = 4.292e+09 m/F, B = 2.202e+11 m^5/(F C^2)
nonpolar k at zero bias = 46.3
barrier = 4.44 meV per formula unit
E_t = 0.607 MV/cm, near-boundary estimate = 0.593 MV/cm
E_s = 2.31 MV/cm, P at E_s = 8.06 uC/cm2
At the boundary r = 1: kappa, nonpolar k, barrier (meV/f.u.), E_s (MV/cm)
  1.3    86.7   1.56   0.86
  1.6    53.3   2.77   1.62
  2.0    40.0   3.99   2.51
  3.0    30.0   5.99   4.35
kappa = 1.6, lowest-energy phase: r, k, E_s (MV/cm)
  0.9   30.0  polar phase
  1.0   53.3   1.62
  1.1   46.3   2.31
  1.2   41.7   3.07
  1.3   38.5   3.91
  1.5   34.3   5.77
Bias (MV/cm), P, Q (uC/cm2), k with Q free, k with Q frozen
  0.0   0.00  20.98    46.3   46.3
  0.5   1.17  20.92    46.9   46.3
  1.0   2.40  20.76    48.9   46.1
  1.5   3.77  20.43    53.7   45.8
  2.0   5.53  19.78    69.7   45.2
  2.2   6.60  19.24   100.1   44.8
k just at E_t, nonpolar branch = 47.2
P/P0 after pulse of 0.97 E_s: 0.000; of 1.03 E_s: 1.000
rough breakdown field = 4 MV/cm
E_s below breakdown up to r = 1.31, where k = 38.2
random single-axis grains: k = 28.8
300 K, coherent cube of 2.0 nm: k = 47.0
300 K, coherent cube of 1.5 nm: k = 48.0
stack: film 6.0 nm, SiO2 0.6 nm with k = 3.9
film EOT = 0.505 nm, polar film EOT = 0.780 nm
stack EOT = 1.105 nm, polar = 1.380 nm
SiO2 field at film E_t, nonpolar = 7.2 MV/cm
SiO2 field at film E_t, polar = 62.5 MV/cm
SiO2 field at film E_s = 35.2 MV/cm
rough SiO2 limit 10 MV/cm: film field = 0.83 MV/cm
k at that film field = 48.0
```
